# Tunnelling crossover temperature at a hafnia switching saddle: a program that tests the result

```python
# Result under test: if the period of motion in the inverted barrier rises
# steadily as the energy falls below the top, the thermal-to-instanton
# crossover of a saddle is
#   T_c = hbar*omega_b/(2*pi*k_B),  omega_b = 2*pi*c*wavenumber.
# omega_b: magnitude of the unstable angular frequency; V0: barrier height.
# Model barrier: V = V0*(1-(x/a)^2)^2, with well frequency sqrt(2)*omega_b.
# Reduced units: energy hbar*omega_b, length sqrt(hbar/(m*omega_b)).
# kappa: thermal flux divided by the classical flux over the same barrier.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import ellipk

hbar, kB, qe = const.hbar, const.k, const.e
wavenumber = 200.0          # cm^-1
barrier_eV = 0.4            # rough barrier per cell
omega_b = 2*np.pi*const.c*wavenumber*100
quantum_eV = hbar*omega_b/qe
Tc = hbar*omega_b/(2*np.pi*kB)
v0 = barrier_eV/quantum_eV


def reduced_T(T):
    return kB*T/(hbar*omega_b)


# Stability of a discretised closed imaginary-time path resting on the saddle
beads = 200
ring = 2*np.eye(beads) - np.roll(np.eye(beads), 1, 0) - np.roll(np.eye(beads), -1, 0)


def second_eigenvalue(T):
    spring = (beads*kB*T/(hbar*omega_b))**2
    return np.linalg.eigvalsh(spring*ring - np.eye(beads))[1]


Tc_path = brentq(second_eigenvalue, 20, 100, xtol=1e-6)
assert abs(Tc_path/Tc - 1) < 2e-4   # finite number of beads


# Transmission by direct solution of the Schroedinger equation
def scattering(v, dv, eps, X):
    def p(x):
        return np.sqrt(2*(eps - v(x)))

    def rhs(x, y):
        return [y[1], 2*(v(x) - eps)*y[0]]

    def amp_slope(x):
        return dv(x)/(2*p(x)**2)

    psi = p(X)**-0.5 + 0j
    start = [psi, (1j*p(X) + amp_slope(X))*psi]
    sol = solve_ivp(rhs, (X, -X), start, method='DOP853', rtol=1e-9, atol=1e-11)
    f, df = sol.y[:, -1]
    incoming = (f + (df - amp_slope(-X)*f)/(1j*p(-X)))/2
    return 1/(abs(incoming)**2*p(-X))


for eps in (-0.4, 0.0, 0.3):
    numeric = scattering(lambda x: -x*x/2, lambda x: -x, eps, 15.0)
    assert abs(numeric - 1/(1 + np.exp(-2*np.pi*eps))) < 1e-3

# Thermal average for the parabolic top; z = 2*pi*(E-V0)/(hbar*omega_b)
for ratio in (Tc/300, 0.5, 0.8):
    def flux(z):
        return ratio*np.exp(-ratio*z - np.logaddexp(0, -z))
    below = quad(flux, -250, 0)[0]
    above = quad(flux, 0, 250)[0]
    formula = np.pi*ratio/np.sin(np.pi*ratio)
    assert abs((below + above)/formula - 1) < 1e-6
    if ratio == 0.5:
        assert abs(below/(below + above) - 0.5) < 1e-7

# Tunnelling exponent of the quartic barrier, by smooth angular quadrature
nodes, weights = np.polynomial.legendre.leggauss(80)
angle, weights = nodes*np.pi/2, weights*np.pi/2


def exponent(eps, height):
    root = np.sqrt(np.atleast_1d(eps)/height)[:, None]
    turn2 = 1 - root
    f = np.cos(angle)**2*np.sqrt(1 + root - turn2*np.sin(angle)**2)
    return 4*np.sqrt(2)*height*turn2[:, 0]*(f @ weights)


half_width = 2*np.sqrt(v0)


def quartic(x):
    return v0*(1 - (x/half_width)**2)**2


def quartic_slope(x):
    return -x*(1 - (x/half_width)**2)


for part in (0.5, 0.9):
    numeric = np.log(scattering(quartic, quartic_slope, part*v0, half_width))
    semiclassical = -np.logaddexp(0, exponent(part*v0, v0)[0])
    assert abs(numeric - semiclassical) < 0.05   # next semiclassical order

S0 = 16*np.sqrt(2)/3*v0
S0_numeric = 2*quad(lambda x: np.sqrt(2*quartic(x)), -half_width, half_width)[0]
assert abs(S0_numeric/S0 - 1) < 1e-8
T_equal = barrier_eV*qe/(kB*S0)


def thermal_flux(T, height):
    t = reduced_T(T)
    low = np.linspace(np.sqrt(0.5), height, 6001)
    high = np.linspace(height, height + 40*t, 6001)
    log_low = -(low - height)/t - np.logaddexp(0, exponent(low, height))
    log_high = -(high - height)/t - np.logaddexp(0, -2*np.pi*(high - height))
    below = np.trapezoid(np.exp(log_low), low)/t if hasattr(np, 'trapezoid') \
        else np.trapz(np.exp(log_low), low)/t
    above = np.trapezoid(np.exp(log_high), high)/t if hasattr(np, 'trapezoid') \
        else np.trapz(np.exp(log_high), high)/t
    energy = np.concatenate([low, high])
    peak = energy[np.argmax(np.concatenate([log_low, log_high]))]
    return below + above, below/(below + above), peak


def period(eps):
    root = np.sqrt(eps/v0)
    return 4*np.sqrt(2)*ellipk((1 - root)/(1 + root))/np.sqrt(1 + root)


for part in (0.2, 0.5, 0.8):
    step = 1e-4*v0
    slope = (exponent(part*v0 - step, v0) - exponent(part*v0 + step, v0))[0]/(2*step)
    assert abs(slope/period(part*v0) - 1) < 1e-5
sample = np.linspace(0.03, 0.999, 200)*v0
assert np.all(period(sample) > 2*np.pi) and np.all(np.diff(period(sample)) < 0)

T_low = 40.0
temperatures = [300.0, 2*Tc, Tc, T_low]
results = [thermal_flux(T, v0) for T in temperatures]
instanton = brentq(lambda e: period(e) - 1/reduced_T(T_low), 0.71, 0.999*v0)
assert abs(results[3][2]/instanton - 1) < 0.01
kappa_room = np.pi*Tc/300/np.sin(np.pi*Tc/300)
assert abs(results[0][0]/kappa_room - 1) < 0.03
assert abs(results[1][1] - 0.5) < 0.05
assert results[2][1] > 0.9
T_ground = hbar*omega_b/(kB*period(np.sqrt(0.5)))


# Quantum correction of the initial well, and hopping rates
def well_factor(T):
    u = np.sqrt(2)/reduced_T(T)
    return np.sinh(u/2)/(u/2)


for T in (300.0, Tc):
    u = np.sqrt(2)/reduced_T(T)
    level_sum = np.exp(-u*(np.arange(400) + 0.5)).sum()
    assert abs(1/(u*level_sum)/well_factor(T) - 1) < 1e-10

attempt = np.sqrt(2)*omega_b/(2*np.pi)


def log_classical(T, V):
    return np.log10(attempt) - V*qe/(kB*T)/np.log(10)


def log_rate(T, V):
    kappa = thermal_flux(T, V/quantum_eV)[0]
    return log_classical(T, V) + np.log10(kappa*well_factor(T))


t = reduced_T(2*Tc)
well_integral = quad(lambda x: np.exp(-quartic(x)/t), -2*half_width, 0,
                     points=[-half_width], limit=200)[0]
phase_space = np.log10(omega_b*np.sqrt(t/(2*np.pi))/well_integral) - v0/t/np.log(10)
assert abs(phase_space - log_classical(2*Tc, barrier_eV)) < 0.005
barrier_1s = brentq(lambda V: log_rate(Tc, V), 0.08, 0.3)

# Friction: explicit oscillator bath coupled to the unstable coordinate
friction_cm = 20.0
g = friction_cm/wavenumber
mu = np.sqrt(1 + g*g/4) - g/2
n_bath, cutoff = 1000, 50.0
dw = cutoff/n_bath
w = (np.arange(n_bath) + 0.5)*dw
coupling = w*np.sqrt(2*g*dw/np.pi)
hessian = np.diag(np.concatenate([[-1 + np.sum(coupling**2/w**2)], w**2]))
hessian[0, 1:] = hessian[1:, 0] = -coupling
mu_bath = np.sqrt(-np.linalg.eigvalsh(hessian)[0])
assert abs(mu_bath/mu - 1) < 2e-3   # finite bath cutoff

# Field: tilt of the double well, s = x/a, starting from s = -1
polarization, cell_nm3, field = 50.0, 0.134, 1.0   # uC/cm2, nm^3, MV/cm
tilt = polarization*1e-2*cell_nm3*1e-27*field*1e8/qe


def tilted(s):
    return barrier_eV*(1 - s*s)**2 - tilt*s


def tilted_slope(s):
    return -4*barrier_eV*s*(1 - s*s) - tilt


saddle = brentq(tilted_slope, -0.3, 0.3)
well = brentq(tilted_slope, -1.2, -0.7)
barrier_field = tilted(saddle) - tilted(well)
d = 1e-3
curvature = (tilted(saddle + d) - 2*tilted(saddle) + tilted(saddle - d))/d**2
Tc_field = Tc*np.sqrt(-curvature/(4*barrier_eV))
assert abs(barrier_field - (barrier_eV - tilt)) < 0.002
assert abs(Tc_field/Tc - (1 - 1.5*(tilt/(4*barrier_eV))**2)) < 1e-5

oxygen_u, movers = 16.0, 4
mass = oxygen_u*movers*const.atomic_mass
displacement = 2*np.sqrt(barrier_eV*qe/mass)/omega_b*1e9

print(f"Unstable-mode wavenumber: {wavenumber:.0f} cm^-1")
print(f"Angular frequency omega_b: {omega_b:.4e} rad/s")
print(f"Mode quantum hbar*omega_b: {quantum_eV:.5f} eV")
print(f"Crossover T_c, formula: {Tc:.2f} K")
print(f"Crossover T_c, discretised path: {Tc_path:.2f} K")
print(f"Thermal energy at T_c: {kB*Tc/qe:.5f} eV")
print(f"Half-flux temperature 2*T_c: {2*Tc:.2f} K")
print(f"Equal-exponent temperature, quartic: {T_equal:.2f} K")
print(f"Equal-exponent temperature / T_c: {T_equal/Tc:.4f}")
print(f"Rough barrier: {barrier_eV:.2f} eV")
print(f"Barrier / mode quantum: {v0:.2f}")
print(f"Moving oxygen atoms: {movers}, mass each {oxygen_u:.0f} u")
print(f"Saddle-to-well displacement: {displacement:.4f} nm")
print(f"Zero-energy tunnelling exponent: {S0:.1f}")
for T, (kappa, fraction, peak) in zip(temperatures, results):
    print(f"T = {T:.2f} K: kappa {kappa:.3f}, flux below top {100*fraction:.1f} %")
    print(f"  most probable crossing energy: {peak*quantum_eV:.3f} eV")
print(f"Parabolic-top kappa at 300 K: {kappa_room:.4f}")
print(f"Parabolic-top kappa at 2*T_c: {np.pi/2:.4f}")
print(f"Instanton energy reaches harmonic ground level at: {T_ground:.1f} K")
print(f"Harmonic ground-level energy in well: {np.sqrt(0.5)*quantum_eV:.4f} eV")
print(f"Harmonic well level spacing / k_B: {np.sqrt(2)*hbar*omega_b/kB:.0f} K")
print(f"Attempt frequency: {attempt:.3e} s^-1")
for T in (300.0, Tc):
    print(f"Well quantum factor at {T:.2f} K: {well_factor(T):.3f}")
    print(f"  log10 of classical rate in s^-1: {log_classical(T, barrier_eV):.2f}")
    print(f"  log10 of quantum rate in s^-1: {log_rate(T, barrier_eV):.2f}")
print(f"Total quantum factor at 300 K: {results[0][0]*well_factor(300.0):.3f}")
print(f"Barrier for one hop per second at T_c: {barrier_1s:.3f} eV")
print(f"Rough friction width: {friction_cm:.0f} cm^-1")
print(f"T_c with friction, if the wavenumber excludes bath coupling: {mu*Tc:.2f} K")
print(f"Field: {field:.1f} MV/cm; rough polarization: {polarization:.0f} uC/cm2")
print(f"Rough cell volume: {cell_nm3:.3f} nm^3")
print(f"Field energy, saddle to well: {tilt:.4f} eV")
print(f"Barrier in field: {barrier_field:.4f} eV")
print(f"T_c in field: {Tc_field:.2f} K")
print(f"T_c for frequency 10 % low: {0.9*Tc:.2f} K")
print(f"T_c for frequency 10 % high: {1.1*Tc:.2f} K")
print("OK")
```

Printed output:

```
Unstable-mode wavenumber: 200 cm^-1
Angular frequency omega_b: 3.7673e+13 rad/s
Mode quantum hbar*omega_b: 0.02480 eV
Crossover T_c, formula: 45.80 K
Crossover T_c, discretised path: 45.80 K
Thermal energy at T_c: 0.00395 eV
Half-flux temperature 2*T_c: 91.60 K
Equal-exponent temperature, quartic: 38.15 K
Equal-exponent temperature / T_c: 0.8330
Rough barrier: 0.40 eV
Barrier / mode quantum: 16.13
Moving oxygen atoms: 4, mass each 16 u
Saddle-to-well displacement: 0.0412 nm
Zero-energy tunnelling exponent: 121.7
T = 300.00 K: kappa 1.039, flux below top 12.4 %
  most probable crossing energy: 0.407 eV
T = 91.60 K: kappa 1.564, flux below top 49.8 %
  most probable crossing energy: 0.400 eV
T = 45.80 K: kappa 27.140, flux below top 97.4 %
  most probable crossing energy: 0.381 eV
T = 40.00 K: kappa 3561.754, flux below top 100.0 %
  most probable crossing energy: 0.189 eV
Parabolic-top kappa at 300 K: 1.0394
Parabolic-top kappa at 2*T_c: 1.5708
Instanton energy reaches harmonic ground level at: 27.8 K
Harmonic ground-level energy in well: 0.0175 eV
Harmonic well level spacing / k_B: 407 K
Attempt frequency: 8.479e+12 s^-1
Well quantum factor at 300.00 K: 1.078
  log10 of classical rate in s^-1: 6.21
  log10 of quantum rate in s^-1: 6.26
Well quantum factor at 45.80 K: 9.567
  log10 of classical rate in s^-1: -31.09
  log10 of quantum rate in s^-1: -28.68
Total quantum factor at 300 K: 1.120
Barrier for one hop per second at T_c: 0.137 eV
Rough friction width: 20 cm^-1
T_c with friction, if the wavenumber excludes bath coupling: 43.57 K
Field: 1.0 MV/cm; rough polarization: 50 uC/cm2
Rough cell volume: 0.134 nm^3
Field energy, saddle to well: 0.0418 eV
Barrier in field: 0.3590 eV
T_c in field: 45.75 K
T_c for frequency 10 % low: 41.22 K
T_c for frequency 10 % high: 50.38 K
OK
```
